# Signed Dot Products from Complementary Magnetic Tunnel Junction Pairs: a numerical check

```python
"""
Result under test: N complementary pairs of magnetic tunnel junctions give
    I_plus - I_minus = (G_P - G_AP) * sum_i w_i V_i
for matched ohmic junctions and columns held at zero volts.
w_i = +1: plus-column junction parallel (G_P), minus-column junction
antiparallel (G_AP); w_i = -1: exchanged. V_i: signed row voltages.
The state-independent offset is the mean over all 2**N weight patterns.
Units are SI except for junction dimensions, the resistance-area product
and barrier fields. Device parameters are rough values typical of
CoFeB/MgO/CoFeB junctions.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Rough device and circuit parameters
diameter_nm = 50.0
ra_ohm_um2 = 10.0
tmr = 1.20
barrier_nm = 1.0
r_feedback = 1.0e4
volts = np.array([40, -20, 60, -60, 20, -40, 60, 20]) * 1e-3
weights = np.array([1, -1, 1, -1, 1, 1, -1, 1])
n = len(volts)

area_um2 = np.pi * (diameter_nm * 1e-3) ** 2 / 4
g_p = area_um2 / ra_ohm_um2
g_ap = g_p / (1 + tmr)
g_mean = (g_p + g_ap) / 2
delta_g = g_p - g_ap
states = np.array(list(itertools.product([-1, 1], repeat=n)))
dots = states @ volts
sums = states.sum(axis=1)


def pair_conductances(w):
    """Look up the junction states of the plus and minus columns."""
    return np.where(w > 0, g_p, g_ap), np.where(w > 0, g_ap, g_p)


def column_current(g, gain=1e12, shift=0.0, wire=0.0):
    """Nodal solution of one column with a transimpedance amplifier.

    Amplifier: V_out = gain * (shift - V_input). The last cell is next to
    the amplifier; wire is the resistance between neighbouring cells.
    """
    m = n if wire > 0 else 1
    a = np.zeros((m + 1, m + 1))
    b = np.zeros(m + 1)
    for k in range(n):
        node = k if wire > 0 else 0
        a[node, node] += g[k]
        b[node] += g[k] * volts[k]
    for k in range(m - 1):
        a[k, k] += 1 / wire
        a[k + 1, k + 1] += 1 / wire
        a[k, k + 1] -= 1 / wire
        a[k + 1, k] -= 1 / wire
    a[m - 1, m - 1] += 1 / r_feedback
    a[m - 1, m] -= 1 / r_feedback
    a[m, m - 1] = 1.0
    a[m, m] = 1 / gain
    b[m] = shift
    x = np.linalg.solve(a, b)
    return (x[m - 1] - x[m]) / r_feedback


def circuit_difference(w, plus=None, minus=None):
    gp, gm = pair_conductances(w)
    return column_current(gp, **(plus or {})) - column_current(gm, **(minus or {}))


def all_differences(plus=None, minus=None):
    return np.array([circuit_difference(w, plus, minus) for w in states])


# Main result, and the offset of a single column
ideal = all_differences()
assert np.allclose(ideal, delta_g * dots, rtol=1e-8, atol=1e-14)
single = np.array([column_current(pair_conductances(w)[0]) for w in states])
single_offset = single.mean()
assert np.isclose(single_offset, g_mean * volts.sum(), rtol=1e-8)
assert abs(ideal.mean()) < 1e-13
gp_example, gm_example = pair_conductances(weights)
i_plus = column_current(gp_example)
i_minus = column_current(gm_example)
i_diff = i_plus - i_minus

# Finite amplifier gain: formula against nodal solution
gain = 1000.0
r_in = r_feedback / (1 + gain)
loaded = all_differences({"gain": gain}, {"gain": gain})
den_plus = 1 + r_in * (n * g_mean + delta_g * sums / 2)
den_minus = 1 + r_in * (n * g_mean - delta_g * sums / 2)
loaded_formula = delta_g * ((1 + r_in * n * g_mean) * dots
                            - r_in * g_mean * sums * volts.sum())
loaded_formula = loaded_formula / (den_plus * den_minus)
assert np.allclose(loaded, loaded_formula, rtol=1e-8, atol=1e-14)
assert abs(loaded.mean()) < 1e-13
loaded_example = circuit_difference(weights, {"gain": gain}, {"gain": gain})

# Column wires: equal wires keep zero mean, unequal wires do not
wire = 2.0
wired = all_differences({"wire": wire}, {"wire": wire})
unequal = all_differences({"wire": 2 * wire}, {"wire": wire})
assert abs(wired.mean()) < 1e-13
assert abs(unequal.mean()) > 1e-8
wired_example = circuit_difference(weights, {"wire": wire}, {"wire": wire})

# Amplifier input offsets
e_plus, e_minus = 1.0e-3, 0.0
shifted = all_differences({"shift": e_plus}, {"shift": e_minus})
shift_formula = (delta_g * dots - n * g_mean * (e_plus - e_minus)
                 - delta_g * sums * (e_plus + e_minus) / 2)
assert np.allclose(shifted, shift_formula, rtol=1e-7, atol=1e-13)
amp_offset = shifted.mean()
assert np.isclose(amp_offset, -n * g_mean * (e_plus - e_minus), rtol=1e-7)


def shared_row_difference(w, r_driver):
    """Solve all row nodes and both columns, which have tiny loads."""
    load = 1e-5
    a = np.zeros((n + 2, n + 2))
    b = np.zeros(n + 2)
    for i in range(n):
        a[i, i] += 1 / r_driver
        b[i] = volts[i] / r_driver
        for c, g in enumerate(pair_conductances(w)):
            a[i, i] += g[i]
            a[n + c, n + c] += g[i]
            a[i, n + c] -= g[i]
            a[n + c, i] -= g[i]
    a[n, n] += 1 / load
    a[n + 1, n + 1] += 1 / load
    x = np.linalg.solve(a, b)
    return (x[n] - x[n + 1]) / load


r_driver = 100.0
driver_factor = 1 / (1 + 2 * g_mean * r_driver)
driven = np.array([shared_row_difference(w, r_driver) for w in states])
# The tiny column load changes currents by about one part in 1e8.
assert np.allclose(driven, driver_factor * delta_g * dots, rtol=1e-6, atol=1e-12)

# Bias-dependent junctions, with optional barrier asymmetry
v_half = 0.5
skew_per_volt = 0.2


def junction_currents(v, skew=0.0):
    ratio = tmr / (1 + (v / v_half) ** 2)
    return g_p * v, g_p * v / (1 + ratio) * (1 + skew * v)


def nonlinear_differences(v, skew=0.0):
    parallel, anti = junction_currents(v, skew)
    plus = np.where(states > 0, parallel, anti).sum(axis=1)
    minus = np.where(states > 0, anti, parallel).sum(axis=1)
    return plus - minus


v0 = np.max(np.abs(volts))
for skew in (0.0, skew_per_volt):
    p_up, ap_up = junction_currents(v0, skew)
    p_dn, ap_dn = junction_currents(-v0, skew)
    odd_part = ((p_up - ap_up) - (p_dn - ap_dn)) / 2
    even_part = ((p_up - ap_up) + (p_dn - ap_dn)) / 2
    for x in states:
        current = nonlinear_differences(v0 * x, skew)
        expected = odd_part * (states @ x) + even_part * sums
        assert np.allclose(current, expected, rtol=1e-10, atol=1e-16)
        assert abs(current.mean()) < 1e-16
    if skew == 0.0:
        assert abs(even_part) < 1e-18
    else:
        assert abs(even_part) > 1e-9
biased = nonlinear_differences(volts)
best_slope = (biased @ dots) / (dots @ dots)
nonlinear_residual = np.max(np.abs(biased - best_slope * dots))
assert nonlinear_residual > 1e-9 and abs(biased.mean()) < 1e-16
example_index = int(np.flatnonzero((states == weights).all(axis=1))[0])
biased_example = biased[example_index]

# Junction mismatch: one scale factor per physical junction
rng = np.random.default_rng(12)
spread = 0.05
scale_a = 1 + spread * rng.standard_normal((20000, n))
scale_b = 1 + spread * rng.standard_normal((20000, n))
mismatched = []
for w in states:
    gp, gm = pair_conductances(w)
    mismatched.append(column_current(gp * scale_a[0])
                      - column_current(gm * scale_b[0]))
one_offset = np.sum(volts * g_mean * (scale_a[0] - scale_b[0]))
assert np.isclose(np.mean(mismatched), one_offset, rtol=1e-7, atol=1e-13)
normal = (scale_a * gp_example - scale_b * gm_example) @ volts
reverse = (scale_a * gm_example - scale_b * gp_example) @ volts
sampled_offset = np.std((normal + reverse) / 2)
norm_v = np.linalg.norm(volts)
offset_rms = np.sqrt(2) * spread * g_mean * norm_v
total_rms = spread * norm_v * np.hypot(g_p, g_ap)
# Sampling error of a standard deviation here is about 0.5 percent.
assert np.isclose(sampled_offset, offset_rms, rtol=0.03)
assert np.isclose(np.std(normal), total_rms, rtol=0.03)

# Noise of independent tunnel events and of the two feedback resistors
temp, hot = 300.0, 358.0
bandwidth = 50e6
thermal_v = const.k * temp / const.e
u = v0 / thermal_v


def event_integrand(x):
    left = 1 / (1 + np.exp(x - u))
    right = 1 / (1 + np.exp(x))
    return left * (1 - right) + right * (1 - left)


event_integral = quad(event_integrand, -50, 50, epsabs=1e-11, limit=200)[0]
assert np.isclose(event_integral, u / np.tanh(u / 2), rtol=1e-8)
tunnel_density = np.sum(2 * const.e * (g_p + g_ap) * np.abs(volts)
                        / np.tanh(np.abs(volts) / (2 * thermal_v)))
resistor_density = 2 * 4 * const.k * temp / r_feedback
noise_rms = np.sqrt((tunnel_density + resistor_density) * bandwidth)

# Read disturb, worst polarity, uniaxial macrospin
stability, critical_current, attempt_rate = 60.0, 60e-6, 1e9
drive = g_p * v0 / critical_current
peak = minimize_scalar(
    lambda t: -(np.sin(t) ** 2 + 2 * drive * (np.cos(t) - 1)),
    bounds=(0, np.pi), method="bounded", options={"xatol": 1e-10})
assert np.isclose(-peak.fun, (1 - drive) ** 2, rtol=1e-9)
flip_rate = attempt_rate * np.exp(-stability * (1 - drive) ** 2)
flip_hot = attempt_rate * np.exp(-stability * temp / hot * (1 - drive) ** 2)

# Other gain changes and barrier field
r_select = 1000.0
selected_delta = 1 / (1 / g_p + r_select) - 1 / (1 / g_ap + r_select)
ap_temp_coefficient = 0.001
hot_delta = g_p - g_ap * (1 + ap_temp_coefficient * (hot - temp))
field = v0 / (barrier_nm * 1e-7) / 1e6
breakdown_field = 10.0


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("Weights:", weights.tolist())
print("Row voltages (mV):", np.rint(volts * 1e3).astype(int).tolist())
show("Junction diameter, rough", diameter_nm, "nm")
show("Resistance-area product, rough", ra_ohm_um2, "ohm um2")
show("Magnetoresistance ratio, rough", tmr * 100, "%")
show("Junction area", area_um2, "um2")
show("Parallel conductance G_P", g_p * 1e6, "uS")
show("Antiparallel conductance G_AP", g_ap * 1e6, "uS")
show("Mean conductance", g_mean * 1e6, "uS")
show("Conductance difference", delta_g * 1e6, "uS")
show("Sum of row voltages", volts.sum() * 1e3, "mV")
show("Signed dot product", weights @ volts * 1e3, "mV")
show("Plus-column current", i_plus * 1e6, "uA")
show("Minus-column current", i_minus * 1e6, "uA")
show("Differential current", i_diff * 1e6, "uA")
show("Single-column offset, mean of 256 states", single_offset * 1e6, "uA")
show("Feedback resistance", r_feedback / 1e3, "kohm")
show("Differential output voltage", -r_feedback * i_diff * 1e3, "mV")
show("Half-value bias of magnetoresistance, rough", v_half * 1e3, "mV")
show("Difference with bias dependence", biased_example * 1e6, "uA")
show("Largest misfit to the least-squares line, all states", nonlinear_residual * 1e9, "nA")
show("Barrier asymmetry, assumed", skew_per_volt, "per V")
show("Even part b at 60 mV, per unit of weight sum", even_part * 1e9, "nA")
show("Amplifier gain", gain, "(no unit)")
show("Amplifier input resistance", r_in, "ohm")
show("Difference with finite gain", loaded_example * 1e6, "uA")
show("Wire resistance per cell", wire, "ohm")
show("Difference with equal column wires", wired_example * 1e6, "uA")
show("Offset if plus-column wire is doubled", unequal.mean() * 1e9, "nA")
show("Row-driver resistance", r_driver, "ohm")
show("Gain factor from row driver", driver_factor, "(no unit)")
show("Select-transistor resistance, rough", r_select, "ohm")
show("Gain change from select transistor", (selected_delta / delta_g - 1) * 100, "%")
show("Amplifier offset mismatch", (e_plus - e_minus) * 1e3, "mV")
show("Current offset from that mismatch", amp_offset * 1e6, "uA")
show("Relative junction spread, rough", spread * 100, "%")
show("Rms offset from junction spread", offset_rms * 1e6, "uA")
show("Rms total error from junction spread", total_rms * 1e6, "uA")
show("Noise bandwidth", bandwidth / 1e6, "MHz")
show("Rms current noise at 300 K", noise_rms * 1e9, "nA")
show("Antiparallel conductance drift, rough", ap_temp_coefficient * 100, "%/K")
show("Gain change from 300 K to 358 K", (hot_delta / delta_g - 1) * 100, "%")
show("Barrier thickness, rough", barrier_nm, "nm")
show("Largest barrier field", field, "MV/cm")
show("Breakdown field, rough", breakdown_field, "MV/cm")
show("Largest field over breakdown field", field / breakdown_field, "(no unit)")
show("Thermal stability at 300 K, rough", stability, "kT")
show("Critical switching current, rough", critical_current * 1e6, "uA")
show("Attempt rate, rough", attempt_rate, "1/s")
show("Largest junction current over critical", drive, "(no unit)")
show("Read-disturb rate at 300 K", flip_rate, "1/s", 2)
show("Read-disturb rate at 358 K", flip_hot, "1/s", 2)
print("PASS")
```

Printed output:

```
Weights: [1, -1, 1, -1, 1, 1, -1, 1]
Row voltages (mV): [40, -20, 60, -60, 20, -40, 60, 20]
Junction diameter, rough: 50 nm
Resistance-area product, rough: 10 ohm um2
Magnetoresistance ratio, rough: 120 %
Junction area: 0.001963 um2
Parallel conductance G_P: 196.3 uS
Antiparallel conductance G_AP: 89.25 uS
Mean conductance: 142.8 uS
Conductance difference: 107.1 uS
Sum of row voltages: 80 mV
Signed dot product: 120 mV
Plus-column current: 17.85 uA
Minus-column current: 4.998 uA
Differential current: 12.85 uA
Single-column offset, mean of 256 states: 11.42 uA
Feedback resistance: 10 kohm
Differential output voltage: -128.5 mV
Half-value bias of magnetoresistance, rough: 500 mV
Difference with bias dependence: 12.81 uA
Largest misfit to the least-squares line, all states: 73.18 nA
Barrier asymmetry, assumed: 0.2 per V
Even part b at 60 mV, per unit of weight sum: -64.76 nA
Amplifier gain: 1000 (no unit)
Amplifier input resistance: 9.99 ohm
Difference with finite gain: 12.68 uA
Wire resistance per cell: 2 ohm
Difference with equal column wires: 12.73 uA
Offset if plus-column wire is doubled: -42.19 nA
Row-driver resistance: 100 ohm
Gain factor from row driver: 0.9722 (no unit)
Select-transistor resistance, rough: 1000 ohm
Gain change from select transistor: -23.26 %
Amplifier offset mismatch: 1 mV
Current offset from that mismatch: -1.142 uA
Relative junction spread, rough: 5 %
Rms offset from junction spread: 1.245 uA
Rms total error from junction spread: 1.33 uA
Noise bandwidth: 50 MHz
Rms current noise at 300 K: 49.77 nA
Antiparallel conductance drift, rough: 0.1 %/K
Gain change from 300 K to 358 K: -4.833 %
Barrier thickness, rough: 1 nm
Largest barrier field: 0.6 MV/cm
Breakdown field, rough: 10 MV/cm
Largest field over breakdown field: 0.06 (no unit)
Thermal stability at 300 K, rough: 60 kT
Critical switching current, rough: 60 uA
Attempt rate, rough: 1e+09 1/s
Largest junction current over critical: 0.1963 (no unit)
Read-disturb rate at 300 K: 1.5e-08 1/s
Read-disturb rate at 358 K: 7.9e-06 1/s
PASS
```
